**Quadratic donor diffusion and the charge of the mobile pair**

For a donor of charge +1 that moves through dilute pairs of charge \(k\), the diffusivity without the field factor varies as \((n/n_i)^{1-k}\), where \(n\) is the electron density and \(n_i\) its intrinsic value. A quadratic law therefore means \(k=-1\). The program minimises a free energy without using mass action and asserts the exponents 1, 2 and 3 for \(k=0,-1,-2\), whether neutral or doubly negative free vacancies dominate. It also asserts that biased pair hopping gives the same field factor for all three charges, and that, with this factor left out of the diffusivity \(D\), the slope and curvature of \(\ln D\) against \(\ln n\) give one minus the mean pair charge and the charge variance. Profiles from the reduced diffusion equation and from an explicit model with finite pairing rate are required to agree in depth within 2 percent. For the germanium-like example the output gives depths of about 154 nm for \(k=-1\) and 270 nm for \(k=-2\), at equal intrinsic diffusivity. It also shows that, for a single parabolic conduction band, degeneracy raises the local exponent in \(n\) to about 2.25 at the surface without any change of pair charge.

## Numerical verification

```python
# RESULT UNDER TEST: a donor of charge +1 moving through pairs of charge k
# has diffusivity proportional to (n/ni)**(1-k), apart from a field factor h.
# Thus a quadratic law means k=-1, not k=-2. For substitutional charge z
# the exponent is z-k. n: electron density; ni: intrinsic density;
# nu=n/ni; psi=ln(nu): electrostatic potential in units of kT/e.
# Concentrations in the transport models are in units of ni, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, kron


def electron_ratio(net_charge):
    return net_charge / 2 + np.sqrt(net_charge**2 / 4 + 1)


def field_factor(donors):
    return 1 + donors / np.sqrt(donors**2 + 4)


# Equilibrium from direct minimisation of the ideal free energy.
# Variables: pairs with k=0,-1,-2; free V0 and V2-; holes.
pair_charges = np.array([0, -1, -2])


def equilibrium(z, background, vacancy_constants):
    constants = np.r_[np.full(3, 1e-3), vacancy_constants]
    energies = -np.log(constants)
    roots = np.array([0.05] * 5 + [0.8])
    upper = np.array([0.5] * 5 + [1.5])

    def composition(u):
        c = u * u
        substitutional = 1 - c[:3].sum()
        electrons = (c[5] + background + z * substitutional
                     + pair_charges @ c[:3] - 2 * c[4])
        return c, substitutional, electrons

    def free_energy(u):
        c, substitutional, electrons = composition(u)
        if substitutional <= 0 or electrons <= 0:
            return 1e3
        value = np.sum(c * (np.log(c) - 1)) + c[:5] @ energies
        for amount in (substitutional, electrons):
            value += amount * (np.log(amount) - 1)
        return value

    for sweep in range(25):
        for j in range(6):
            def along_axis(value):
                trial = roots.copy()
                trial[j] = value
                return free_energy(trial)
            roots[j] = minimize_scalar(
                along_axis, bounds=(1e-6, upper[j]), method="bounded",
                options={"xatol": 1e-9}).x
    c, substitutional, electrons = composition(roots)
    return c[:3] / substitutional, electrons, c[4] / c[3]


exponent_results = {}
for z in (1, 0):
    for label, vacancy_constants in (("V0", [1e-2, 1e-5]),
                                     ("V2-", [1e-4, 1e-3])):
        low = equilibrium(z, 0.0, vacancy_constants)
        high = equilibrium(z, 2.0, vacancy_constants)
        measured = np.log(high[0] / low[0]) / np.log(high[1] / low[1])
        assert np.allclose(measured, z - pair_charges, atol=1e-3)
        if label == "V0":
            assert low[2] < 1 and high[2] < 1
        else:
            assert low[2] > 1 and high[2] > 1
        exponent_results[z, label] = (measured, high[2])


# Pair hopping: the potential energy difference biases the two jump rates.
def hopping_flux(pairs, psi, k, diffusivity, spacing):
    step = np.diff(psi)
    return diffusivity / spacing * (
        pairs[:-1] * np.exp(-k * step / 2)
        - pairs[1:] * np.exp(k * step / 2))


surface_donors = 4.0
nu_surface = electron_ratio(surface_donors)
h_surface = field_factor(surface_donors)
spacing = 0.01
donor_planes = surface_donors + np.array([0.5, -0.5]) * 1e-4
nu_planes = electron_ratio(donor_planes)
gradient = np.diff(donor_planes)[0] / spacing
hop_factors = []
no_field_factors = []
for k in pair_charges:
    pairs = donor_planes * nu_planes**(1 - k)
    scale = -nu_surface**(1 - k) * gradient
    with_field = hopping_flux(pairs, np.log(nu_planes), k, 1, spacing)[0]
    without_field = hopping_flux(pairs, np.zeros(2), k, 1, spacing)[0]
    hop_factors.append(with_field / scale)
    no_field_factors.append(without_field / scale)
assert np.allclose(hop_factors, h_surface, rtol=1e-6)
assert abs(no_field_factors[1] - h_surface) > 0.5

# Mean and variance relations for a mixture of pair charges.
mixture_charges = np.array([1, 0, -1, -2])
mixture_weights = np.array([0.2, 0.7, 0.4, 0.1])


def log_diffusivity(log_nu, weights):
    return np.log(np.sum(weights * np.exp((1 - mixture_charges) * log_nu)))


def slope_and_curvature(nu, weights):
    x, step = np.log(nu), 1e-3
    left, mid, right = [log_diffusivity(x + s * step, weights)
                        for s in (-1, 0, 1)]
    return (right - left) / (2 * step), (right - 2 * mid + left) / step**2


for nu in (0.6, 1.0, 3.0):
    share = mixture_weights * nu**(1 - mixture_charges)
    share /= share.sum()
    mean_charge = share @ mixture_charges
    variance = share @ (mixture_charges - mean_charge)**2
    slope, curvature = slope_and_curvature(nu, mixture_weights)
    assert abs(slope - (1 - mean_charge)) < 1e-5
    assert abs(curvature - variance) < 1e-5
# Neutral and doubly negative pairs carry equal shares at nu=2.
mimic_weights = np.array([0, 1, 0, 0.25])
mimic_slopes = [slope_and_curvature(nu, mimic_weights)[0]
                for nu in (1, 2, nu_surface)]
assert abs(mimic_slopes[1] - 2) < 1e-5
assert mimic_slopes[0] < 1.5 and mimic_slopes[2] > 2.5

# Diffusion profiles: a reduced equation and an explicit pair model.
intrinsic_diffusivity = 1.0  # nm2/s
anneal_time = 600.0          # s
cells, dx = 240, 2.5
positions = np.arange(cells + 1) * dx
initial_donors = 1e-3
pair_constant = 1e-5
pair_diffusivity = intrinsic_diffusivity / pair_constant
pairing_rate = 1e5           # 1/s
neighbours = diags([np.ones(cells - 1), np.ones(cells),
                    np.ones(cells - 1)], [-1, 0, 1])


def reduced_profile(k):
    def rate(t, interior):
        donors = np.r_[surface_donors, interior]
        middle = (donors[1:] + donors[:-1]) / 2
        diffusivity = (intrinsic_diffusivity * field_factor(middle)
                       * electron_ratio(middle)**(1 - k))
        flux = -diffusivity * np.diff(donors) / dx
        return -np.diff(np.r_[flux, 0]) / dx

    solution = solve_ivp(rate, (0, anneal_time),
                         np.full(cells, initial_donors), method="BDF",
                         t_eval=[anneal_time], rtol=1e-5, atol=1e-8,
                         jac_sparsity=neighbours.tocsc())
    assert solution.success
    return np.r_[surface_donors, solution.y[:, -1]]


def explicit_pair_profile(k):
    surface_pairs = 0.0
    for iteration in range(30):
        ratio = electron_ratio(surface_donors + k * surface_pairs)
        surface_pairs = pair_constant * surface_donors * ratio**(1 - k)

    def rate(t, y):
        total = np.r_[surface_donors + surface_pairs, y[:cells]]
        pairs = np.r_[surface_pairs, y[cells:]]
        substitutional = total - pairs
        nu = electron_ratio(substitutional + k * pairs)
        flux = hopping_flux(pairs, np.log(nu), k, pair_diffusivity, dx)
        transport = -np.diff(np.r_[flux, 0]) / dx
        reaction = pairing_rate * (
            pair_constant * substitutional * nu**(1 - k) - pairs)[1:]
        return np.r_[transport, transport + reaction]

    initial_nu = electron_ratio(initial_donors)
    initial_pairs = pair_constant * initial_donors * initial_nu**(1 - k)
    start = np.r_[np.full(cells, initial_donors + initial_pairs),
                  np.full(cells, initial_pairs)]
    tolerance = np.r_[np.full(cells, 1e-8), np.full(cells, 1e-12)]
    solution = solve_ivp(rate, (0, anneal_time), start, method="BDF",
                         t_eval=[anneal_time], rtol=1e-5, atol=tolerance,
                         jac_sparsity=kron(np.ones((2, 2)),
                                           neighbours).tocsc())
    assert solution.success
    total = np.r_[surface_donors + surface_pairs, solution.y[:cells, -1]]
    return total, surface_pairs / total[0]


def depth_at_ni(profile):
    return np.interp(-1.0, -profile, positions)


depths, pair_shares = {}, {}
for k in (-1, -2):
    reduced = reduced_profile(k)
    explicit, pair_shares[k] = explicit_pair_profile(k)
    depths[k] = depth_at_ni(reduced), depth_at_ni(explicit)
    # The two spatial discretisations differ at second order in dx.
    assert abs(depths[k][1] / depths[k][0] - 1) < 0.02
    assert reduced[-1] < 2 * initial_donors
    if k == -1:
        single_profile = reduced
assert depths[-2][1] > 1.2 * depths[-1][1]

# Rough parameters in the regime of phosphorus in germanium.
temperature = 973.15
ni = 5e18                  # cm-3
donor_density = surface_donors * ni
conduction_states = 6e19   # cm-3
valence_states = 3.5e19    # cm-3
thermal_energy = const.k * temperature / const.e
implied_gap = 2 * thermal_energy * np.log(
    np.sqrt(conduction_states * valence_states) / ni)


def fermi_integral(eta):
    # x=y*y removes the square-root endpoint.
    return 4 / np.sqrt(np.pi) * quad(
        lambda y: y*y / (1 + np.exp(y*y - eta)), 0, 8,
        epsabs=1e-11)[0]


series = sum((-1)**(j + 1) * np.exp(-j) / j**1.5 for j in range(1, 50))
assert abs(fermi_integral(-1) - series) < 1e-8


def charge_error(eta):
    electrons = conduction_states * fermi_integral(eta)
    holes = ni**2 / (conduction_states * np.exp(eta))
    return (electrons - holes - donor_density) / ni


eta = brentq(charge_error, -6, 5)
degenerate_n = conduction_states * fermi_integral(eta)
activity = conduction_states * np.exp(eta) / ni
degeneracy_factor = (activity / nu_surface)**2
step = 1e-3
log_n_slope = (np.log(fermi_integral(eta + step))
               - np.log(fermi_integral(eta - step))) / (2 * step)
degenerate_exponent = 2 / log_n_slope

# Pair levels are held fixed while the conduction edge falls at fixed n.
edge_shift = 0.020  # eV, assumed to grow as n**(1/3)
edge_factor = np.exp(-2 * edge_shift / thermal_energy)
edge_exponent_change = -2 * edge_shift / (3 * thermal_energy)

# Vacancy supply, with doubly negative free vacancies dominant.
self_diffusivity = 0.1    # nm2/s, intrinsic
site_density = 4.4e22     # cm-3
supply_ratio = (self_diffusivity * site_density
                / (intrinsic_diffusivity * donor_density))

# Carrier screening and the existence of a bound donor state.
permittivity, effective_mass = 16.0, 0.2
screening_length = 1e9 * np.sqrt(
    permittivity * const.epsilon_0 * const.k * temperature
    / (const.e**2 * 2 * ni * 1e6))
donor_radius = (const.physical_constants["Bohr radius"][0]
                * 1e9 * permittivity / effective_mass)


def lowest_screened_energy(length):
    dr = 0.02
    r = np.arange(1, 2000) * dr
    diagonal = 1 / dr**2 - np.exp(-r / length) / r
    return eigh_tridiagonal(diagonal, np.full(len(r) - 1, -0.5 / dr**2),
                            select="i", select_range=(0, 0),
                            eigvals_only=True)[0]


assert abs(lowest_screened_energy(1e6) + 0.5) < 0.001
screened_energy = lowest_screened_energy(screening_length / donor_radius)
assert screened_energy > 0

nu_profile = electron_ratio(single_profile)
potential_curvature = np.diff(np.log(nu_profile), 2) / dx**2
space_charge = np.max(np.abs(
    2 * screening_length**2 * potential_curvature
    / (nu_profile[1:-1] + 1 / nu_profile[1:-1])))

for (z, label), (measured, ratio) in exponent_results.items():
    print(f"z={z:+d}, free {label} dominant: exponents for k=0,-1,-2:",
          np.array2string(measured, precision=4, suppress_small=True))
    print(f"  free V2-/V0 ratio at higher n: {ratio:.3g}")
print(f"Temperature: {temperature:.2f} K; kT: {thermal_energy:.5f} eV")
print(f"Intrinsic density: {ni:.2e} cm-3")
print(f"Surface donor density: {donor_density:.2e} cm-3")
print(f"Surface electron density: {nu_surface * ni:.3e} cm-3")
print(f"n/ni at surface: {nu_surface:.4f}")
print(f"Fermi-level shift from intrinsic: "
      f"{thermal_energy * np.log(nu_surface):.4f} eV")
print(f"Intrinsic donor diffusivity: {intrinsic_diffusivity:.2f} nm2/s = "
      f"{intrinsic_diffusivity * 1e-14:.2e} cm2/s")
for k in (-1, -2):
    print(f"k={k}: diffusivity without h at surface: "
          f"{intrinsic_diffusivity * nu_surface**(1-k):.3f} nm2/s")
effective_diffusivity = intrinsic_diffusivity * nu_surface**2 * h_surface
print(f"Field factor h at surface: {h_surface:.4f}")
print("Hopping factors with field, k=0,-1,-2:", np.round(hop_factors, 4))
print("Hopping factors without field:", np.round(no_field_factors, 4))
print(f"k=-1 effective diffusivity at surface: "
      f"{effective_diffusivity:.3f} nm2/s = "
      f"{effective_diffusivity * 1e-14:.3e} cm2/s")
print(f"Two-point apparent exponent if h is left in: "
      f"{np.log(effective_diffusivity) / np.log(nu_surface):.3f}")
print("k=0 and k=-2 mixture: slopes at n/ni=1, 2, surface:",
      np.round(mimic_slopes, 4))
print(f"Anneal time: {anneal_time:.0f} s; initial donor density: "
      f"{initial_donors * ni:.1e} cm-3")
print(f"Pair/substitutional ratio at n=ni: {pair_constant:.1e}")
print(f"Pair diffusivity: {pair_diffusivity:.1e} nm2/s; pairing rate: "
      f"{pairing_rate:.1e} 1/s")
for k in (-1, -2):
    print(f"k={k}: depth at donor density ni, reduced/explicit: "
          f"{depths[k][0]:.1f}/{depths[k][1]:.1f} nm")
    print(f"k={k}: pair share of donors at surface: {pair_shares[k]:.3e}")
print(f"Band state densities Nc/Nv: {conduction_states:.2e}/"
      f"{valence_states:.2e} cm-3; implied gap: {implied_gap:.3f} eV")
print(f"Electron density with degeneracy: {degenerate_n:.3e} cm-3")
print(f"Degenerate/fully nondegenerate k=-1 diffusivity: {degeneracy_factor:.3f}")
print(f"Local exponent in n with degeneracy: {degenerate_exponent:.3f}")
print(f"Assumed conduction-edge lowering: {edge_shift * 1000:.1f} meV")
print(f"Edge shift multiplies k=-1 diffusivity by: {edge_factor:.3f}")
print(f"Edge-shift change of exponent: {edge_exponent_change:.3f}")
print(f"Self-diffusivity: {self_diffusivity:.2f} nm2/s; site density: "
      f"{site_density:.2e} cm-3")
print(f"Vacancy/donor transport capacity ratio without h: {supply_ratio:.1f}")
print(f"Relative permittivity: {permittivity:.1f}; effective mass: "
      f"{effective_mass:.2f} electron masses")
print(f"Intrinsic screening length: {screening_length:.3f} nm; "
      f"donor radius: {donor_radius:.3f} nm")
print(f"Lowest screened donor energy in finite box: "
      f"{screened_energy:.5f} effective Hartree")
print(f"Largest space charge/carrier density: {100*space_charge:.3f} %")
print("tests ok")
```

Printed output:

```
z=+1, free V0 dominant: exponents for k=0,-1,-2: [1. 2. 3.]
  free V2-/V0 ratio at higher n: 0.0102
z=+1, free V2- dominant: exponents for k=0,-1,-2: [1. 2. 3.]
  free V2-/V0 ratio at higher n: 101
z=+0, free V0 dominant: exponents for k=0,-1,-2: [0. 1. 2.]
  free V2-/V0 ratio at higher n: 0.00577
z=+0, free V2- dominant: exponents for k=0,-1,-2: [-0.  1.  2.]
  free V2-/V0 ratio at higher n: 57.3
Temperature: 973.15 K; kT: 0.08386 eV
Intrinsic density: 5.00e+18 cm-3
Surface donor density: 2.00e+19 cm-3
Surface electron density: 2.118e+19 cm-3
n/ni at surface: 4.2361
Fermi-level shift from intrinsic: 0.1211 eV
Intrinsic donor diffusivity: 1.00 nm2/s = 1.00e-14 cm2/s
k=-1: diffusivity without h at surface: 17.944 nm2/s
k=-2: diffusivity without h at surface: 76.013 nm2/s
Field factor h at surface: 1.8944
Hopping factors with field, k=0,-1,-2: [1.8944 1.8944 1.8944]
Hopping factors without field: [1.8944 2.7889 3.6833]
k=-1 effective diffusivity at surface: 33.994 nm2/s = 3.399e-13 cm2/s
Two-point apparent exponent if h is left in: 2.443
k=0 and k=-2 mixture: slopes at n/ni=1, 2, surface: [1.4    2.     2.6354]
Anneal time: 600 s; initial donor density: 5.0e+15 cm-3
Pair/substitutional ratio at n=ni: 1.0e-05
Pair diffusivity: 1.0e+05 nm2/s; pairing rate: 1.0e+05 1/s
k=-1: depth at donor density ni, reduced/explicit: 153.9/153.8 nm
k=-1: pair share of donors at surface: 1.794e-04
k=-2: depth at donor density ni, reduced/explicit: 270.0/269.4 nm
k=-2: pair share of donors at surface: 7.565e-04
Band state densities Nc/Nv: 6.00e+19/3.50e+19 cm-3; implied gap: 0.372 eV
Electron density with degeneracy: 2.105e+19 cm-3
Degenerate/fully nondegenerate k=-1 diffusivity: 1.264
Local exponent in n with degeneracy: 2.246
Assumed conduction-edge lowering: 20.0 meV
Edge shift multiplies k=-1 diffusivity by: 0.621
Edge-shift change of exponent: -0.159
Self-diffusivity: 0.10 nm2/s; site density: 4.40e+22 cm-3
Vacancy/donor transport capacity ratio without h: 220.0
Relative permittivity: 16.0; effective mass: 0.20 electron masses
Intrinsic screening length: 2.723 nm; donor radius: 4.233 nm
Lowest screened donor energy in finite box: 0.00268 effective Hartree
Largest space charge/carrier density: 0.632 %
tests ok
```
